**Gaussian grain-boundary barriers: effective barrier and Arrhenius slope**

For parallel patches with mean barrier $\bar B$ and standard deviation $\sigma$, the conductance follows $B_{\rm eff}=\bar B-\sigma^2/(2k_BT)$, while the local Arrhenius slope gives $E_a=\bar B-\sigma^2/(k_BT)$. Here $T$ is temperature, $k_B$ is Boltzmann's constant, and barriers are measured from the Fermi level. The program asserts the emission law by momentum-space integration and the Gaussian results by quadrature and finite differences. It also asserts the link between curvature and current-weighted variance for a two-peaked distribution, the correction for a barrier floor, and the recovery of $\bar B$ and $\sigma$ from fits. For $\bar B=0.60$ eV and $\sigma=0.06$ eV at 300 K, the output gives $B_{\rm eff}=0.530$ eV and $E_a=0.461$ eV. Among the neglected effects, half-gap drift moves the fitted mean to 0.656 eV, and a rough WKB estimate of tunnelling, which is about 3 meV too high, lowers the effective barrier by about 14 meV. The output also shows how many independent patches are needed for a small scatter between boundaries if the Gaussian has no floor, and below what radius a low patch is pinched off if the potential in the boundary plane is prescribed.

## Program and output

```python
"""Thermionic conductance of a grain boundary with Gaussian barriers.

Result under test: parallel patches whose barrier B (from the Fermi level)
has mean MEAN and standard deviation SIGMA conduct like one barrier
    B_eff = MEAN - SIGMA^2/(2 kB T),
while the local Arrhenius slope gives E_a = MEAN - SIGMA^2/(kB T).
Energies are in eV, beta = 1/(kB T) in 1/eV, other quantities in SI.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import trapezoid
from scipy.special import ndtr
from scipy.stats import gamma

KB = c.k / c.e
MEAN, SIGMA, FLOOR = 0.60, 0.06, 0.20
DOPING = 1e23                 # m^-3
EPS = 11.7 * c.epsilon_0
MT, ML = 0.19, 0.98           # silicon masses / free mass
MOBILITY = 0.07               # m^2/(V s), rough room-temperature value
GRAIN = 1e-6                  # m
PATCH = 100e-9                # m, side of a patch, independence assumed

m_100 = 2 * MT + 4 * np.sqrt(MT * ML)
m_111 = 6 * np.sqrt((MT**2 + 2 * MT * ML) / 3)
mass = m_100 * c.m_e
RICH = 4 * np.pi * c.e * mass * c.k**2 / c.h**3


def b_eff(T):
    return MEAN - SIGMA**2 / (2 * KB * T)


def e_act(T):
    return MEAN - SIGMA**2 / (KB * T)


def conductance(barrier, T):
    return RICH * T / KB * np.exp(-barrier / (KB * T))


def ensemble(beta, floor=None):
    """Log mean Boltzmann factor and current-weighted mean, variance."""
    low = MEAN - 14 * SIGMA if floor is None else floor
    B = np.linspace(low, MEAN + 14 * SIGMA, 80001)
    p = np.exp(-0.5 * ((B - MEAN) / SIGMA)**2)
    p /= trapezoid(p, B)
    w = p * np.exp(-beta * B)
    total = trapezoid(w, B)
    centre = trapezoid(w * B, B) / total
    var = trapezoid(w * (B - centre)**2, B) / total
    return np.log(total), centre, var


# Thermionic flux from momentum integration with Fermi occupation
def flux(barrier, T):
    x, wt = np.polynomial.legendre.leggauss(80)
    scale = np.sqrt(2 * mass * c.k * T)
    p = 3.5 * (x + 1) * scale
    wt = 3.5 * wt * scale
    px, pt = p[:, None], p[None, :]
    energy = barrier * c.e + (px**2 + pt**2) / (2 * mass)
    occ = 1 / (np.exp(energy / (c.k * T)) + 1)
    integrand = px / mass * 2 * np.pi * pt * occ
    return 2 * c.e / c.h**3 * np.sum(wt[:, None] * wt[None, :] * integrand)


T0 = 300.0
kT0 = KB * T0
assert np.isclose(flux(MEAN, T0), RICH * T0**2 * np.exp(-MEAN / kT0),
                  rtol=1e-6)


def net_current(V):           # the barrier itself also moves with bias
    return flux(MEAN - 0.3 * V, T0) - flux(MEAN + 0.7 * V, T0)


dV = 1e-4
slope_G = (net_current(dV) - net_current(-dV)) / (2 * dV)
assert np.isclose(slope_G, conductance(MEAN, T0), rtol=1e-4)

# Anisotropic emission mass: direct average of the normal speed
u = (np.arange(60) + 0.5) / 60 * 11 - 5.5
g1 = np.exp(-u**2 / 2)
g1 /= g1.sum()
ux, uy, uz = np.meshgrid(u, u, u, indexing="ij")
prob = g1[:, None, None] * g1[None, :, None] * g1[None, None, :]


def emission_mass(normal):
    total = 0.0
    for axis in range(3):
        m = np.full(3, MT)
        m[axis] = ML
        speed = np.abs(normal[0] * ux / np.sqrt(m[0])
                       + normal[1] * uy / np.sqrt(m[1])
                       + normal[2] * uz / np.sqrt(m[2]))
        total += (2 * np.sqrt(m.prod()) * np.sum(prob * speed)
                  / np.sqrt(2 / np.pi))
    return total


assert np.isclose(emission_mass(np.array([1., 0., 0.])), m_100, rtol=0.01)
assert np.isclose(emission_mass(np.ones(3) / np.sqrt(3)), m_111, rtol=0.01)

# Gaussian average, slope, current distribution, tangent intercept
for T in (200.0, 300.0, 400.0):
    beta, h = 1 / (KB * T), 1e-3
    y, centre, var = ensemble(beta)
    dy = (ensemble(beta + h)[0] - ensemble(beta - h)[0]) / (2 * h)
    assert abs(-y / beta - b_eff(T)) < 1e-7
    assert abs(-dy - e_act(T)) < 1e-6
    assert abs(centre - e_act(T)) < 1e-7
    assert abs(np.sqrt(var) - SIGMA) < 1e-7
    assert abs((y - beta * dy) + (beta * SIGMA)**2 / 2) < 1e-4
    # series patches average resistance and give the opposite sign
    assert abs(ensemble(-beta)[0] / beta
               - (MEAN + SIGMA**2 * beta / 2)) < 1e-7
    # relative variance of one patch conductance
    relvar = np.exp(ensemble(2 * beta)[0] - 2 * y) - 1
    assert np.isclose(relvar, np.exp((beta * SIGMA)**2) - 1, rtol=1e-5)
    # half the current comes from barriers below the current centre
    B = np.linspace(MEAN - 14 * SIGMA, e_act(T), 80001)
    p = np.exp(-0.5 * ((B - MEAN) / SIGMA)**2) / SIGMA / np.sqrt(2 * np.pi)
    assert np.isclose(trapezoid(p, B), ndtr(-beta * SIGMA), rtol=1e-5)
    share = trapezoid(p * np.exp(-beta * B), B) / np.exp(y)
    assert abs(share - 0.5) < 1e-5

# Convexity for a distribution that is far from Gaussian
beta0 = 1 / kT0
B = np.linspace(0.4, 0.8, 40001)
p = (np.exp(-((B - 0.52) / 0.03)**2) + 0.4 * np.exp(-((B - 0.68) / 0.02)**2))
p /= trapezoid(p, B)


def log_other(beta):
    return np.log(trapezoid(p * np.exp(-beta * B), B))


w = p * np.exp(-beta0 * B)
w /= trapezoid(w, B)
m1 = trapezoid(w * B, B)
v1 = trapezoid(w * (B - m1)**2, B)
h = 0.05
ym, yc, yp = [log_other(beta0 + d) for d in (-h, 0, h)]
assert abs(-(yp - ym) / (2 * h) - m1) < 1e-5
assert np.isclose((yp - 2 * yc + ym) / h**2, v1, rtol=1e-3)

# Small skewness, from a shifted gamma distribution
SKEW = 0.1
shape, unit = 4 / SKEW**2, SIGMA * SKEW / 2
gg = np.linspace(120, 680, 80001)
Bg = MEAN + unit * (gg - shape)
mean_exp = trapezoid(gamma.pdf(gg, shape) * np.exp(-beta0 * Bg), gg)
skew_shift = -np.log(mean_exp) / beta0 - b_eff(T0)
skew_formula = SKEW * SIGMA**3 * beta0**2 / 6
# tolerance: size of the next (fourth) cumulant term, about 0.5 meV
assert abs(skew_shift - skew_formula) < 6e-4

# Assumed constant floor of the barriers, without tunnelling
TL = 50.0


def b_floor(T):
    factor = ndtr((e_act(T) - FLOOR) / SIGMA) / ndtr((MEAN - FLOOR) / SIGMA)
    return b_eff(T) - KB * T * np.log(factor)


for T in (TL, 200.0, 400.0):
    assert abs(-KB * T * ensemble(1 / (KB * T), FLOOR)[0] - b_floor(T)) < 1e-6
ea_floor = ensemble(1 / (KB * TL), FLOOR)[1]
assert e_act(TL) < 0 < FLOOR < ea_floor

# Fits of the Arrhenius curve, 200 to 400 K
betas = np.linspace(1 / (KB * 400), 1 / (KB * 200), 41)
temps = 1 / (KB * betas)
ys = np.array([ensemble(b)[0] for b in betas])
line = np.polyfit(betas, ys, 1)


def gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


drift = -0.5 * (gap(T0 + 1) - gap(T0 - 1)) / 2      # eV/K
quad_lin = np.polyfit(betas, ys + betas * drift * temps, 2)
assert abs(-quad_lin[1] - MEAN) < 1e-6
assert abs(np.sqrt(2 * quad_lin[0]) - SIGMA) < 1e-6
assert abs(quad_lin[2] - drift / KB) < 1e-4
quad_gap = np.polyfit(betas, ys - betas * 0.5 * (gap(temps) - gap(T0)), 2)
inv_line = np.polyfit(1 / temps, -ys / betas, 1)
assert abs(inv_line[1] - MEAN) < 1e-6
assert abs(np.sqrt(-2 * KB * inv_line[0]) - SIGMA) < 1e-6


# Band bending and depletion width
def zeta(T):
    m_dos = (MT**2 * ML)**(1 / 3) * c.m_e
    nc = 12 * (2 * np.pi * m_dos * c.k * T / c.h**2)**1.5
    return KB * T * np.log(nc / DOPING), nc


def width(bend):
    return np.sqrt(2 * EPS * bend / (c.e * DOPING))


# WKB tunnelling through the two-sided parabolic barrier
frac = np.linspace(1e-6, 1, 2001)                   # energy / band bending
tt = np.linspace(0, 1, 401)[None, :]
root = np.sqrt(frac)[:, None]
pos = root + (1 - root) * tt**2
kern = np.sqrt(np.maximum(pos**2 - root**2, 0)) * 2 * tt * (1 - root)
action = trapezoid(kern, tt[0], axis=1)
closed = 0.5 * (np.sqrt(1 - frac) - frac
                * np.log((1 + np.sqrt(1 - frac)) / np.sqrt(frac)))
assert np.max(np.abs(action - closed)) < 1e-4


def tunnel_gain(T):
    kT, z = KB * T, zeta(T)[0]
    Bs = np.linspace(z + 0.01, MEAN + 6 * SIGMA, 300)
    gains = []
    for bend in Bs - z:
        wave = np.sqrt(2 * MT * c.m_e * bend * c.e) / c.hbar
        theta = 4 * wave * width(bend) * action
        f = np.exp(-theta + bend * (1 - frac) / kT)
        gains.append(1 + trapezoid(f, frac) * bend / kT)
    wt = np.exp(-0.5 * ((Bs - MEAN) / SIGMA)**2 - Bs / kT)
    return trapezoid(wt * np.array(gains), Bs) / trapezoid(wt, Bs)


# Diffusion in both depletion layers of the dominant patch; only a rough
# guide, since the mean free path exceeds the length of a kB T drop
z0, nc0 = zeta(T0)
bend_dom = e_act(T0) - z0
xx = np.linspace(0, width(bend_dom), 20001)
prof = bend_dom * (1 - xx / xx[-1])**2
diff_res = 2 * trapezoid(np.exp((prof - bend_dom) / kT0), xx) / (MOBILITY * kT0)
v_emit = RICH * T0**2 / (c.e * nc0)
diff_ratio = v_emit * diff_res

# Pinch-off of a circular low patch, potential prescribed in the plane
bend0 = MEAN - z0
w0 = width(bend0)
deficit = SIGMA**2 / kT0
r_crit = deficit * w0 / (2 * bend0)
zz = np.linspace(0, w0, 20001)


def axis_barrier(R):
    return (bend0 * (1 - zz / w0)**2
            - deficit * (1 - zz / np.sqrt(zz**2 + R**2)))


rho = np.linspace(0, 2.0, 20001)
disc = trapezoid(0.7 * rho / (rho**2 + 0.49)**1.5, rho)
assert abs(disc - (1 - 0.7 / np.sqrt(0.49 + 4))) < 1e-6
assert np.argmax(axis_barrier(1.1 * r_crit)) == 0
assert np.argmax(axis_barrier(0.9 * r_crit)) > 0
half = axis_barrier(0.5 * r_crit)
pinch_rise = half.max() - half[0]

print(f"mean barrier {MEAN:.2f} eV, sigma {SIGMA:.2f} eV")
print(f"doping {DOPING/1e6:.1e} cm^-3, relative permittivity {EPS/c.epsilon_0:.1f}")
print(f"silicon masses: transverse {MT:.2f}, longitudinal {ML:.2f} m_e")
print(f"emission mass <100> {m_100:.3f} m_e, <111> {m_111:.3f} m_e")
print(f"Richardson constant <100> {RICH/1e4:.1f} A/(cm^2 K^2)")
for T in (200.0, 300.0, 400.0):
    s = SIGMA / (KB * T)
    print(f"T = {T:.0f} K: kB T {KB*T*1e3:.2f} meV, sigma/(kB T) {s:.3f}")
    print(f"  B_eff {b_eff(T):.4f} eV, E_a {e_act(T):.4f} eV")
    print(f"  conductance {conductance(b_eff(T), T)/1e4:.3e} S/cm^2")
    print(f"  gain over uniform mean barrier {np.exp(s*s/2):.2f}")
    print(f"  area carrying half the current {100*ndtr(-s):.4f} %")
    print(f"  apparent/true Richardson constant {np.exp(-s*s/2):.3e}")
print(f"straight-line fit 200-400 K: energy {-line[0]:.4f} eV")
print(f"  its apparent/true Richardson constant {np.exp(line[1]):.3e}")
print(f"B_eff vs 1/T fit: mean {inv_line[1]:.4f} eV, "
      f"sigma {np.sqrt(-2*KB*inv_line[0]):.4f} eV")
print(f"zero-slope temperature, no floor {SIGMA**2/(KB*MEAN):.1f} K")
print(f"floor {FLOOR:.2f} eV meets current centre at "
      f"{SIGMA**2/(KB*(MEAN-FLOOR)):.1f} K")
print(f"floor raises B_eff at 200 K by {(b_floor(200.)-b_eff(200.))*1e3:.4f} meV")
print(f"{TL:.0f} K, no floor: B_eff {b_eff(TL):.4f}, E_a {e_act(TL):.4f} eV")
print(f"{TL:.0f} K, with floor: B_eff {b_floor(TL):.4f}, E_a {ea_floor:.4f} eV")
print(f"skewness {SKEW:.1f}, 300 K: B_eff shift {skew_shift*1e3:.2f} meV, "
      f"cubic term {skew_formula*1e3:.2f} meV")
for T in (200.0, 300.0):
    gain = tunnel_gain(T)
    print(f"tunnelling at {T:.0f} K: current factor {gain:.3f}, "
          f"barrier drop {KB*T*np.log(gain)*1e3:.2f} meV")
print(f"mobility {MOBILITY*1e4:.0f} cm^2/(V s), grain {GRAIN*1e9:.0f} nm")
print(f"diffusion/emission resistance, 300 K {diff_ratio:.3f}, "
      f"barrier rise {kT0*np.log(1+diff_ratio)*1e3:.2f} meV")
grain_ratio = GRAIN / (c.e * DOPING * MOBILITY) * conductance(b_eff(400.), 400.)
print(f"grain/boundary resistance at 400 K, room-temperature mobility {grain_ratio:.2e}")
print(f"<111>/<100> prefactor {m_111/m_100:.3f}, "
      f"barrier equivalent at 300 K {kT0*np.log(m_111/m_100)*1e3:.2f} meV")
print(f"occupation at dominant barrier top, 400 K "
      f"{1/(np.exp(e_act(400.)/(KB*400))+1):.2e}")
print(f"half-gap drift at 300 K {drift*1e3:.4f} meV/K, "
      f"linear-drift prefactor {np.exp(drift/KB):.2f}")
print(f"quadratic fit with half-gap drift: mean {-quad_gap[1]:.4f} eV, "
      f"sigma {np.sqrt(2*quad_gap[0]):.4f} eV")
for T in (200.0, 300.0):
    count = (np.exp((SIGMA / (KB * T))**2) - 1) / 0.1**2
    print(f"10 % scatter at {T:.0f} K: {count:.2e} patches, "
          f"area {count*PATCH**2*1e6:.2e} mm^2")
print(f"patch side assumed {PATCH*1e9:.0f} nm")
print(f"300 K: E_C-E_F in grain {z0:.4f} eV, mean band bending {bend0:.4f} eV")
print(f"depletion width per side {w0*1e9:.1f} nm, "
      f"dominant deficit {deficit:.4f} eV")
print(f"critical patch radius {r_crit*1e9:.1f} nm, "
      f"rise at half of it {pinch_rise*1e3:.1f} meV")
print("tests ok")
```

Running it gives:

```
mean barrier 0.60 eV, sigma 0.06 eV
doping 1.0e+17 cm^-3, relative permittivity 11.7
silicon masses: transverse 0.19, longitudinal 0.98 m_e
emission mass <100> 2.106 m_e, <111> 2.214 m_e
Richardson constant <100> 253.1 A/(cm^2 K^2)
T = 200 K: kB T 17.23 meV, sigma/(kB T) 3.481
  B_eff 0.4956 eV, E_a 0.3911 eV
  conductance 1.912e-04 S/cm^2
  gain over uniform mean barrier 428.34
  area carrying half the current 0.0249 %
  apparent/true Richardson constant 2.335e-03
T = 300 K: kB T 25.85 meV, sigma/(kB T) 2.321
  B_eff 0.5304 eV, E_a 0.4607 eV
  conductance 1.084e+00 S/cm^2
  gain over uniform mean barrier 14.78
  area carrying half the current 1.0146 %
  apparent/true Richardson constant 6.766e-02
T = 400 K: kB T 34.47 meV, sigma/(kB T) 1.741
  B_eff 0.5478 eV, E_a 0.4956 eV
  conductance 1.473e+02 S/cm^2
  gain over uniform mean barrier 4.55
  area carrying half the current 4.0870 %
  apparent/true Richardson constant 2.198e-01
straight-line fit 200-400 K: energy 0.4433 eV
  its apparent/true Richardson constant 3.777e-02
B_eff vs 1/T fit: mean 0.6000 eV, sigma 0.0600 eV
zero-slope temperature, no floor 69.6 K
floor 0.20 eV meets current centre at 104.4 K
floor raises B_eff at 200 K by 0.0125 meV
50 K, no floor: B_eff 0.1822, E_a -0.2355 eV
50 K, with floor: B_eff 0.3083, E_a 0.2080 eV
skewness 0.1, 300 K: B_eff shift 4.96 meV, cubic term 5.39 meV
tunnelling at 200 K: current factor 2.360, barrier drop 14.80 meV
tunnelling at 300 K: current factor 1.723, barrier drop 14.06 meV
mobility 700 cm^2/(V s), grain 1000 nm
diffusion/emission resistance, 300 K 0.152, barrier rise 3.66 meV
grain/boundary resistance at 400 K, room-temperature mobility 1.31e-03
<111>/<100> prefactor 1.051, barrier equivalent at 300 K 1.29 meV
occupation at dominant barrier top, 400 K 5.70e-07
half-gap drift at 300 K 0.1273 meV/K, linear-drift prefactor 4.38
quadratic fit with half-gap drift: mean 0.6558 eV, sigma 0.0636 eV
10 % scatter at 200 K: 1.83e+07 patches, area 1.83e-01 mm^2
10 % scatter at 300 K: 2.17e+04 patches, area 2.17e-04 mm^2
patch side assumed 100 nm
300 K: E_C-E_F in grain 0.1460 eV, mean band bending 0.4540 eV
depletion width per side 76.6 nm, dominant deficit 0.1393 eV
critical patch radius 11.8 nm, rise at half of it 33.0 meV
tests ok
```
